**Channel density of an AlGaN/GaN heterojunction against barrier thickness**

The program tests the law $n=(\sigma/e)(1-t_{cr}/t)-\varepsilon_b\Delta(n)/(e^2t)$ with $t_{cr}=\varepsilon_b(E_D-\Delta E_C)/(e\sigma)$. Here $\sigma$ is the polarization step, $t$ and $\varepsilon_b$ are the barrier's thickness and permittivity, $E_D$ is the surface-donor depth, $\Delta E_C$ is the band offset, and $\Delta$ is the Fermi level above the GaN band edge at the interface. It asserts that minimizing a total energy built by quadrature gives the same density at 5 and 20 nm, the same threshold to within 5 %, and full ionization when donors are scarce. It also asserts agreement with Schrödinger–Poisson solutions at five thicknesses, within 6 % for a hard wall and 15 % for the finite offset, where the law omits penetration of the barrier. The piezoelectric strain relation and the convergence with mesh and box are asserted too. For the example the output gives a critical thickness of 3.30 nm. At 20 nm the full law gives $1.18\times10^{13}$ cm⁻² and the finite-offset solution $1.22\times10^{13}$ cm⁻². The remaining lines give the estimated sizes of neglected effects.

## Numerical verification

```python
"""Electron density n of an AlGaN/GaN channel against barrier thickness t.

Result under test (e = hbar = electron mass = 1, eps = eps_r/(4 pi)):
  t_cr = eps_b (E_D - dEc) / sigma,   n = 0 for t <= t_cr, and above it
  n = sigma (1 - t_cr/t) - eps_b Delta(n)/t,
  Delta(n) = 5 b^2/(8 m) + pi n/m,   b^3 = 33 m n/(8 eps_g).
sigma: polarization step; E_D: depth of the surface donor below the band edge;
dEc: conduction-band offset; Delta: Fermi level above the GaN band edge at the
interface; eps_b, eps_g: permittivities of barrier and GaN; m: electron mass.
Independent roads: minimization of the total energy made by quadrature, and
a Schroedinger-Poisson solution of the full layer stack.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import trapezoid, cumulative_trapezoid, quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize_scalar

BOHR = sc.physical_constants["Bohr radius"][0]
HARTREE = sc.physical_constants["Hartree energy in eV"][0]
NM = 1e-9 / BOHR                       # one nm in bohr
EV = 1 / HARTREE                       # one eV in hartree
CM2 = (BOHR * 100) ** 2                # one cm^-2 in bohr^-2
FIELD = HARTREE / (BOHR * 100) / 1e6   # atomic field unit in MV/cm
KELVIN = sc.k / sc.e * EV

# Rough typical parameters, Al0.3Ga0.7N on GaN
spont_step = 0.015                     # C/m^2
strain, e31, e33 = 0.007, -0.50, 0.95  # strain; C/m^2
c13, c33 = 100.0, 400.0                # GPa
epsr_b, epsr_g, mass = 9.0, 9.5, 0.20
donor_ev, offset_ev, gap_ev = 1.5, 0.45, 3.4
donor_depth, offset = donor_ev * EV, offset_ev * EV
eps_b, eps_g = epsr_b / (4 * np.pi), epsr_g / (4 * np.pi)

piezo = 2 * strain * (e33 * c13 / c33 - e31)
elastic = minimize_scalar(
    lambda ezz: 0.5 * c33 * ezz**2 + 2 * c13 * strain * ezz)
piezo_relaxed = -(e33 * elastic.x + 2 * e31 * strain)
assert abs(piezo_relaxed / piezo - 1) < 1e-5
sigma_si = spont_step + piezo
sigma = sigma_si * BOHR**2 / sc.e
t_cr = eps_b * (donor_depth - offset) / sigma


def trial_b(n, m=mass):
    return (33 * m * n / (8 * eps_g)) ** (1 / 3)


def channel_level(n, m=mass):
    return 5 * trial_b(n, m) ** 2 / (8 * m) + np.pi * n / m


def simple_law(t):
    return max(0.0, sigma * (1 - t_cr / t))


def full_law(t, m=mass, shift=0.0):
    """Density; shift is an energy added to E_D - dEc + Delta."""
    def balance(n):
        return (donor_depth - offset + channel_level(n, m) + shift
                - (sigma - n) * t / eps_b)
    return brentq(balance, 1e-9 * sigma, sigma, xtol=1e-15)


# ---- Road 1: total energy per area, relative to the empty channel ----
scaled = np.linspace(0, 40, 4001)


def total_energy(n, b, t):
    z = scaled / b
    psi = z * np.exp(-b * z / 2)
    psi = psi / np.sqrt(trapezoid(psi**2, z))
    kinetic = trapezoid(np.gradient(psi, z) ** 2, z) / (2 * mass)
    inside = cumulative_trapezoid(psi**2, z, initial=0)
    field = n * (inside[-1] - inside) / eps_g
    return (n * (donor_depth - offset + kinetic) + np.pi * n**2 / (2 * mass)
            + ((sigma - n) ** 2 - sigma**2) * t / (2 * eps_b)
            + trapezoid(eps_g * field**2 / 2, z))


def best_energy(n, t):
    found = minimize_scalar(
        lambda logb: total_energy(n, np.exp(logb), t) / n,
        bounds=(np.log(0.001), np.log(0.4)), method="bounded",
        options={"xatol": 1e-6})
    return found.fun * n


def energy_density(t):
    found = minimize_scalar(lambda x: best_energy(x * sigma, t) / sigma,
                            bounds=(1e-3, 0.999), method="bounded",
                            options={"xatol": 1e-7})
    return found.x * sigma


energy_error = 0.0
for t_nm in (5, 20):
    ratio = energy_density(t_nm * NM) / full_law(t_nm * NM)
    energy_error = max(energy_error, abs(ratio - 1))
assert energy_error < 1e-3
trial_n = np.geomspace(1e-4, 0.99, 25) * sigma
below = [best_energy(n, 0.95 * t_cr) for n in trial_n]
above = [best_energy(n, 1.05 * t_cr) for n in trial_n]
assert min(below) > 0 and min(above) < 0
# Scarce donors: energy falls all the way to the cap, so all are ionized
cap = 0.5 * full_law(20 * NM)
capped = [best_energy(n, 20 * NM) for n in np.linspace(0.05, 1, 12) * cap]
assert np.all(np.diff(capped) < 0)


# ---- Road 2: Schroedinger-Poisson solution of the stack ----
def solve_stack(n, t, kt, h, length, hard, states, start):
    """Surface barrier E_C(0) - E_F for n electrons per area."""
    nb, ng = int(round(t / h)), int(round(length / h))
    size = nb + ng
    z = (np.arange(size) + 0.5 - nb) * h
    if start is None:
        start = np.where(z > 0, z**2 * np.exp(-trial_b(n) * abs(z)), 0)
    p = start * n / start.sum()        # electrons per area in each cell
    first = nb if hard else 0
    hop = 1 / (2 * mass * h**2)
    old_p, old_g, beta = [], [], 0.3
    for turn in range(1, 401):
        right = np.cumsum(p[::-1])[::-1][1:]
        step = h * right / eps_g
        step[:nb - 1] = h * (right[:nb - 1] - sigma) / eps_b
        step[nb - 1] = h / 2 * (right[nb - 1] / eps_g
                                + (right[nb - 1] - sigma) / eps_b) - offset
        band = np.concatenate([[0.0], np.cumsum(step)])
        diag = 2 * hop + band[first:]
        diag[0] += hop                 # node of the wave at the cell edge
        levels, waves = eigh_tridiagonal(
            diag, -hop * np.ones(len(diag) - 1),
            select="i", select_range=(0, states - 1))

        def filling(ef):
            return mass * kt / np.pi * np.logaddexp(0, (ef - levels) / kt)
        ef = brentq(lambda e: filling(e).sum() - n, levels[0] - 40 * kt,
                    levels[0] + np.pi * n / mass + kt, xtol=1e-13)
        occupation = filling(ef)
        new = np.zeros(size)
        new[first:] = waves**2 @ occupation
        g = new - p
        if abs(g).sum() < 1e-5 * n:
            break
        if turn % 40 == 0:             # restart with gentler mixing
            old_p, old_g, beta = [], [], beta / 2
        old_p, old_g = (old_p + [p])[-7:], (old_g + [g])[-7:]
        p = p + beta * g
        if len(old_g) > 1:
            dg = np.diff(np.array(old_g), axis=0).T
            dp = np.diff(np.array(old_p), axis=0).T
            weights = np.linalg.lstsq(dg, g, rcond=1e-10)[0]
            p = p - (dp + beta * dg) @ weights
    else:
        raise AssertionError("stack solution did not converge")
    surface = -h / 2 * (n - sigma) / eps_b
    return surface - ef, new, new[:nb].sum() / n, occupation[0] / n


def stack_density(t_nm, kelvin=30, h_nm=0.1, length_nm=40, hard=False,
                  states=8):
    t, memory = t_nm * NM, [None, 0, 0]

    def mismatch(n):
        barrier, *memory[:] = solve_stack(
            n, t, kelvin * KELVIN, h_nm * NM, length_nm * NM, hard,
            states, memory[0])
        return barrier - donor_depth
    n = brentq(mismatch, 0.3 * full_law(t), simple_law(t),
               xtol=2e-5 * sigma)
    return n, memory[1], memory[2]


U13 = 1e13 * CM2
print(f"spontaneous polarization step {spont_step*100:.2f} uC/cm2")
print(f"strain {strain*100:.2f} %, e31 {e31:.2f} C/m2, e33 {e33:.2f} C/m2")
print(f"C13 {c13:.0f} GPa, C33 {c33:.0f} GPa")
print(f"piezoelectric part {piezo*100:.3f} uC/cm2")
print(f"sigma {sigma_si*100:.3f} uC/cm2")
print(f"sigma/e {sigma/U13:.3f} 1e13 cm^-2")
print(f"relative permittivity: barrier {epsr_b:.1f}, GaN {epsr_g:.1f}")
print(f"electron mass {mass:.2f} free-electron masses")
print(f"donor depth {donor_ev:.2f} eV, band offset {offset_ev:.2f} eV")
print(f"critical thickness {t_cr/NM:.3f} nm")
print(f"its change per eV of donor depth {eps_b/sigma*EV/NM:.2f} nm/eV")
print(f"energy minimum against law, largest rel. error {energy_error:.1e}")
print("densities in 1e13 cm^-2 (numerical ones at 30 K):")
print("t (nm)  simple  full law  hard-wall num.  finite-offset num.")
for t_nm in (4, 6, 10, 20, 30):
    simple, law = simple_law(t_nm * NM), full_law(t_nm * NM)
    hard_n = stack_density(t_nm, hard=True)[0]
    soft_n, leaked, lowest = stack_density(t_nm)
    print(f"{t_nm:4d}   {simple/U13:7.4f} {law/U13:8.4f}"
          f" {hard_n/U13:12.4f} {soft_n/U13:15.4f}")
    # Hard wall: only the one-subband trial function is approximate
    assert abs(law / hard_n - 1) < 0.06
    # Finite offset: the law also leaves out penetration of the barrier
    assert abs(law / soft_n - 1) < 0.15
    assert law < soft_n < simple and hard_n < soft_n
    if t_nm == 20:
        ref, ref_leak, ref_lowest = soft_n, leaked, lowest

t20 = 20 * NM
n20 = full_law(t20)
b20, level20 = trial_b(n20), channel_level(n20)
print("20 nm barrier:")
print(f"mean distance of trial density {3/b20/NM:.2f} nm")
print(f"subband energy {5*b20**2/(8*mass)/EV:.3f} eV")
print(f"filling energy pi n/m {np.pi*n20/mass/EV:.3f} eV")
print(f"Delta {level20/EV:.3f} eV")
print(f"law against finite-offset numerical {100*(n20/ref-1):.2f} %")
print(f"simple law against the same {100*(simple_law(t20)/ref-1):.2f} %")
print(f"electrons inside the barrier {100*ref_leak:.2f} %")
print(f"electrons in lowest subband {100*ref_lowest:.1f} %")
fine = stack_density(20, h_nm=0.05)[0]
wide = stack_density(20, length_nm=70, states=12)[0]
assert abs(fine / ref - 1) < 0.01 and abs(wide / ref - 1) < 0.01
print(f"shift, mesh 0.1 to 0.05 nm {100*(fine/ref-1):.3f} %")
print(f"shift, GaN depth 40 to 70 nm {100*(wide/ref-1):.3f} %")
warm = stack_density(20, kelvin=300, states=20)[0]
print(f"shift, channel at 300 K {100*(warm/ref-1):.3f} %")

# Sizes of other neglected effects, through the full law
donors = 5 * U13
ionized = n20 / donors
donor_shift = -300 * KELVIN * np.log((1 - ionized) / (2 * ionized))
print(f"donor density assumed {donors/U13:.1f} 1e13 cm^-2")
print(f"donor pinning shift at 300 K {donor_shift/EV*1000:.1f} meV")
print(f"its effect on n {100*(full_law(t20, shift=donor_shift)/n20-1):.2f} %")
k_fermi = np.sqrt(2 * np.pi * n20)
exchange = -quad(lambda a: 2 * k_fermi * np.cos(a), -np.pi / 2,
                 np.pi / 2)[0] / (2 * np.pi * epsr_g)
print(f"exchange shift, thin-sheet estimate {exchange/EV*1000:.0f} meV")
print(f"its effect on n {100*(full_law(t20, shift=exchange)/n20-1):.2f} %")
motion = b20**2 / (8 * mass) + np.pi * n20 / (2 * mass)
heavy = mass * (1 + 2 * motion / (gap_ev * EV))
print(f"nonparabolic mass, rough {heavy:.3f} free-electron masses")
print(f"its effect on n {100*(full_law(t20, m=heavy)/n20-1):.2f} %")
acceptors = 1e15 * (BOHR * 100) ** 3
depletion = np.sqrt(2 * eps_g * gap_ev * EV * acceptors)
print(f"depletion charge, 1e15 cm^-3 acceptors {depletion/U13:.4f} 1e13 cm^-2")
print(f"barrier field, empty channel {sigma/eps_b*FIELD:.2f} MV/cm")
print(f"barrier field at 20 nm {(sigma-n20)/eps_b*FIELD:.2f} MV/cm")
print(f"GaN field at interface, 20 nm {n20/eps_g*FIELD:.2f} MV/cm")


def tunnel_exponent(t, end_height):
    z = np.linspace(0, t, 4001)
    height = donor_depth + (end_height - donor_depth) * z / t
    return 2 * trapezoid(np.sqrt(2 * mass * np.maximum(height, 0)), z)


print(f"tunnelling exponent at t_cr {tunnel_exponent(t_cr, offset):.1f}")
print(f"tunnelling exponent at 20 nm "
      f"{tunnel_exponent(t20, offset-level20):.1f}")
print("tests ok")
```

It prints:

```
spontaneous polarization step 1.50 uC/cm2
strain 0.70 %, e31 -0.50 C/m2, e33 0.95 C/m2
C13 100 GPa, C33 400 GPa
piezoelectric part 1.033 uC/cm2
sigma 2.533 uC/cm2
sigma/e 1.581 1e13 cm^-2
relative permittivity: barrier 9.0, GaN 9.5
electron mass 0.20 free-electron masses
donor depth 1.50 eV, band offset 0.45 eV
critical thickness 3.304 nm
its change per eV of donor depth 3.15 nm/eV
energy minimum against law, largest rel. error 5.6e-06
densities in 1e13 cm^-2 (numerical ones at 30 K):
t (nm)  simple  full law  hard-wall num.  finite-offset num.
   4    0.2751   0.1315       0.1327          0.1448
   6    0.7103   0.4702       0.4734          0.5125
  10    1.0584   0.8380       0.8423          0.8921
  20    1.3195   1.1775       1.1812          1.2208
  30    1.4066   1.3043       1.3073          1.3378
20 nm barrier:
mean distance of trial density 2.23 nm
subband energy 0.430 eV
filling energy pi n/m 0.141 eV
Delta 0.571 eV
law against finite-offset numerical -3.54 %
simple law against the same 8.09 %
electrons inside the barrier 8.83 %
electrons in lowest subband 89.5 %
shift, mesh 0.1 to 0.05 nm -0.002 %
shift, GaN depth 40 to 70 nm 0.000 %
shift, channel at 300 K 0.095 %
donor density assumed 5.0 1e13 cm^-2
donor pinning shift at 300 K -12.5 meV
its effect on n 0.24 %
exchange shift, thin-sheet estimate -83 meV
its effect on n 1.61 %
nonparabolic mass, rough 0.218 free-electron masses
its effect on n 0.47 %
depletion charge, 1e15 cm^-3 acceptors 0.0189 1e13 cm^-2
barrier field, empty channel 3.18 MV/cm
barrier field at 20 nm 0.81 MV/cm
GaN field at interface, 20 nm 2.24 MV/cm
tunnelling exponent at t_cr 14.8
tunnelling exponent at 20 nm 69.2
tests ok
```
